Static negative-capacitance gain with a floating metal and a leaky ferroelectric

**Question**

I am modelling a transistor gate made of, from top to bottom, a gate electrode, a ferroelectric film, a floating internal metal, an oxide and silicon. With the ferroelectric on its negative-capacitance branch, the capacitive divider gives dV_int/dV_G > 1, where V_int is the potential of the internal metal.

My oxide is thick enough not to leak, but the ferroelectric does leak a little. I reasoned that no wire touches the internal metal and no direct current can reach the silicon, so the metal keeps its charge and the amplification survives at DC. Is that right? If not, what happens to the ferroelectric voltage when I hold the gate fixed, and what is the steady-state gain?

**Answer**

The weak point is "the metal keeps its charge". The leaky film is itself a connection to the metal. The oxide blocks a steady current through the whole stack, but it does not stop charge from moving between gate and metal until the voltage driving that motion is gone.

**Charge balance and the static gain**

Let V_F = V_G − V_int be the film voltage, meaning the voltage that drives leakage, and let D be the displacement in the film, positive towards the silicon. Let s be the film area divided by the MOS area. Per unit MOS area, the internal metal carries −sD on its upper face and the MOS charge Q_M(V_int) on its lower face. Its net charge is therefore

Q_f = Q_M(V_int) − sD.

If J(V_F) is the leakage current density from gate to metal, then

dQ_f/dt = s J(V_F).

I assume passive leakage: J is continuous, J(0) = 0, and J V_F > 0 for every V_F ≠ 0. The film is taken as uniform, with static voltage

v(D) = t(−aD + bD³),

where t is its thickness and a, b > 0. Because the law is written in total D, it already contains the background permittivity. Off equilibrium, with viscosity ρ,

ρt dD/dt = V_F − v(D).

Your divider follows when Q_f is frozen. Define C_F = dD/dV_F = 1/v′(D) and C_M = dQ_M/dV_int > 0. Differentiating Q_M = Q_f + sD at constant Q_f gives

C_M dV_int = s C_F (dV_G − dV_int),

dV_int/dV_G = sC_F/(sC_F + C_M).

For C_F < 0 this equals s|C_F|/(s|C_F| − C_M), which exceeds one if s|C_F| > C_M. That is the capacitance-matching condition. The amplification thus belongs to constant Q_f, which leakage does not respect.

**The steady state**

At steady state dQ_f/dt = 0, so J(V_F) = 0. Passivity then leaves one possibility:

V_F = 0, V_int = V_G, dV_int/dV_G = 1.

The film equation also requires v(D) = 0, so D = 0 or D = ±P_r, with P_r = √(a/b).

This does not yet show that the stack reaches a steady state. For that, hold V_G fixed and consider

F = s∫v dD + ∫V_int dQ_M − V_G Q_M.

Its time derivative is

dF/dt = s v dD/dt + (V_int − V_G) dQ_M/dt.

Insert V_int − V_G = −V_F and dQ_M/dt = s dD/dt + sJ:

dF/dt = −s(V_F − v) dD/dt − s J V_F
= −s[ρt(dD/dt)² + J V_F] ≤ 0.

F is bounded below and grows without limit for large |D| or |Q_M|: the film term is quartic in D, and V_int increases with Q_M through the value V_G. Trajectories therefore stay bounded and can settle only where the dissipation remains zero. That means V_F = 0 and dD/dt = 0, hence v(D) = 0. These equilibria are isolated points, so every trajectory converges to one of them. Capacitance matching was not used.

F also shows which states are stable. It is a function of D plus a function of Q_M, and the second part has its minimum at V_int = V_G. In D, the points ±P_r are minima and D = 0 is a maximum. A small displacement from D = 0 at V_int = V_G lowers F, so the system can never return there. Exceptional starts can still end at D = 0, but V_F is zero there too.

**Why the voltage grows before it vanishes**

You might expect V_F to decay like the voltage on a leaky capacitor. On the negative-capacitance branch it does the opposite at first.

Leakage is usually slow compared with the film's own response, so V_F ≈ v(D). The charge balance becomes

Q_M(V_G − v(D)) = Q_f + sD.

Differentiate with respect to time at fixed V_G:

−C_M v′ dD/dt = sJ(v) + s dD/dt,

dD/dt = −sJ(v)/(s + C_M v′).

In a matched stack the denominator is positive: where v′ < 0, dividing s + C_M v′ > 0 by |v′| gives s|C_F| > C_M. For 0 < D < P_r we have v < 0 and J < 0, so D increases all the way to P_r. Meanwhile V_F follows the curve v(D). It becomes more negative until v′ = 0, at D = P_r/√3, and then returns to zero.

Physically, a film with 0 < D < P_r holds V_int above V_G. Positive charge then leaks from the metal back to the gate, which lowers Q_f. That increases D, and on this branch a larger D means a larger opposing film voltage.

For ohmic leakage, J = GV_F, write D = D* + x near an equilibrium D*. To first order v = v′x, so

dx/dt = −sGv′x/(s + C_M v′) = −sG x/(sC_F + C_M).

At D = ±P_r, C_F > 0 and x decays with time constant (sC_F + C_M)/(sG). At D = 0, C_F < 0 and matching makes x grow with time constant (s|C_F| − C_M)/(sG). So the inequality that gives static amplification at fixed charge also makes leakage drive a runaway from this state.

**A worked case**

Take a 10 nm film with P_r = 17 uC/cm2 and an intrinsic coercive field E_c = 1 MV/cm, rough values for hafnium zirconium oxide. Since a = bP_r², the extremum of v/t at D = P_r/√3 has magnitude 2aP_r/(3√3). Setting this equal to E_c gives

a = 3√3 E_c/(2P_r) = 1.528 × 10⁹ m/F.

Let the film be ohmic with 10⁻⁶ A/cm2 at 1 MV/cm, so G = 0.010 S/m2, and let s = 0.25. Below the metal are 4 nm of SiO2, with C_ox = 0.863 uF/cm2, and p-type silicon with N_A = 10¹⁷ cm⁻³ and n_i = 10¹⁰ cm⁻³ at 300 K.

With Boltzmann carriers and u = qψ/kT, the space charge in the silicon is

q[N_A(e^(−u) − 1) − (n_i²/N_A)(e^u − 1)].

Multiplying Poisson's equation by dψ/dx and integrating from the neutral bulk to the surface gives the surface field. Gauss's law then gives, for surface potential ψ > 0,

Q_M = √(2ε_Si kT N_A) [e^(−u) + u − 1 + (n_i/N_A)²(e^u − u − 1)]^(1/2),

V_int = ψ + Q_M/C_ox.

Voltages are measured from flat band, and the channel is grounded and free to supply electrons.

At D = 0, s|C_F| = s/(at) = 1.636 uF/cm2. This exceeds C_ox and therefore C_M, which is C_ox in series with the silicon. The stack is matched at every silicon charge.

Start with an uncharged metal and V_G = 1.5 V. Before leakage acts, D = 3.45 uC/cm2, V_F = −0.505 V and V_int = 2.005 V. The local capacitances give

gain = −1.866/(−1.866 + 0.819) = 1.78.

In this uniform-film model, a 1 ms gate ramp from 0.3 V also reaches 2.005 V, so the amplification is available on times short compared with leakage.

Now hold the gate. The full equations give the following values, where "gain" compares V_int at the same hold time for slightly different gate voltages:

at the start: V_F = −0.505 V, gain 1.78
after 4 s: V_F = −0.946 V, gain 1.41
after 8 s: V_F = −0.936 V, gain 0.66
after 16 s: V_F = −0.415 V, gain 0.65
after 32 s: V_F = −0.040 V, gain 0.97
after 300 s: V_F = 0.000 V, gain 1.00

After 5.8 s the film voltage reaches its largest magnitude, 1.00 V, which is E_c times the film thickness. The magnitude falls below 10 mV after 41 s. At the end D = 17 uC/cm2 and the metal holds −3.79 uC/cm2 of MOS area. The "floating" charge has changed by several times the initial MOS charge, sD = 0.25 × 3.45 = 0.86 uC/cm2.

The dip of the gain below one follows from V_int = V_G − v(D). At fixed hold time,

dV_int/dV_G = 1 − v′(D) ∂D/∂V_G.

In these runs a higher gate voltage puts D further along its path. Before the peak, v′ < 0 and the gain is above one; after it, v′ > 0 and the gain is below one. Finally D = P_r for each of these gate voltages, the last term vanishes, and the gain is one.

The two linear time constants at V_G = 1.5 V, where C_M = 0.775 uF/cm2, are

growth: (1.636 − 0.775) × 10⁻² F/m2 / (0.25 × 0.010 S/m2) = 3.4 s,

decay: (0.818 + 0.775) × 10⁻² F/m2 / (0.25 × 0.010 S/m2) = 6.4 s.

**What a fast signal sees afterwards**

Waiting does more than remove the DC gain. The relaxed film sits where C_F > 0. A small gate step, fast compared with leakage but slow compared with the film response, again sees constant Q_f:

gain = 0.818/(0.818 + 0.775) = 0.51.

V_int first moves by about half the step and then creeps to the full step with the 6.4 s time constant. The original fast amplification does not come back while the film stays in this remanent state.

**When the conclusion changes**

If the oxide leaks too, with conductance G_ox per MOS area between metal and channel, and the flat-band voltage is zero so that V_int is also the voltage across this leak, the steady currents balance:

sG(V_G − V_int) = G_ox V_int,

V_int/V_G = sG/(sG + G_ox).

This is a resistive divider with gain below one; G_ox = sG/9 gives 0.90. If instead J vanishes over a finite range of V_F, nothing drives a film voltage inside that range to zero, and a matched, uniform film that starts there on the negative-capacitance branch keeps its amplification for small gate changes that leave V_F inside the range. The result V_F = 0 needs leakage that persists down to zero voltage.

An unmatched stack still ends at V_F = 0, but its slow path can contain a jump where s + C_M v′ reaches zero. As a test, I reduced s to 0.1, which breaks the matching at V_G = 1.5 V, and started from D = 0.4P_r and V_int = 2.0 V. The final |V_F| was below 10⁻¹⁰ V. In this run s + C_M v′ stays positive along the slow path, so it tests the endpoint and not the jump.

**How this compares with a real stack**

The times above are not universal. Film leakage can differ by orders of magnitude between samples, and for ohmic leakage all the slow times scale as 1/G. If J instead follows GV₀ sinh(V_F/V₀) with V₀ = 0.25 V, the 10 mV point comes at 28 s rather than 41 s. The 4 nm oxide is thick for a scaled transistor; it was chosen so that "only the ferroelectric leaks" is reasonable. A rough semiclassical estimate gives a few times 10⁻¹¹ A/cm2 of tunnelling at the voltage peak, against 2.5 × 10⁻⁷ A/cm2 through the film, both per MOS area. The estimate depends exponentially on the barrier and the tunnelling mass and can be wrong by a factor of ten or more, but even then the tunnelling that remains at the end would hold V_F far below a millivolt. A much thinner oxide could leak enough that V_int is set by the balance of the two leakage currents, as above, though tunnelling is not ohmic and the simple divider formula would not apply.

The silicon model is also approximate. Placing the inversion charge deeper, equivalent to 0.4 nm more oxide, lowers the initial V_int from 2.01 to 1.94 V and the initial gain from 1.78 to 1.70. The Boltzmann surface density, 8 × 10¹⁹ cm⁻³, exceeds the effective density of states of the conduction band, so the electrons there are degenerate and Boltzmann statistics are only approximate; I have not sized the effect on the gain separately. Neither correction changes the endpoint, because the proof needs only an increasing Q_M(V_int) that passes through V_G.

The assumption most likely to fail is the uniform film. Two domains between the same metal plates share V_F. If their displacements are D ± δ, subtracting their film equations gives, for small δ,

ρt dδ/dt = −v′(D)δ,

so δ grows wherever v′ < 0. With ρ = 10 ohm m, no domain-wall energy and an initial δ of 0.1 % of D, V_int falls below V_G after 64 ns and is 1.21 V at 1 µs. Under those conditions the amplification is lost long before leakage matters, and the 1 ms ramp would not show it. Wall stiffness could oppose the splitting, but it is not in this estimate. Leakage still finishes the job: with the film energy in F averaged over the domains, the same dissipation argument gives V_F = 0.

So in your stack the amplification is transient: it needs the film to be on the negative-capacitance branch, and leakage drives the film off that branch. At DC, with leakage through the ferroelectric alone, it follows the gate one for one. The numerical output below gives the remaining values.

Computed results

```
film: thickness 10 nm, remanent D 17 uC/cm2
film: coercive field 1.0 MV/cm, viscosity 10 ohm m
film leakage at 1 MV/cm: 1.0e-06 A/cm2
film coefficients: a = 1.5283e+09 m/F, b = 5.2882e+10 m5/(F C2)
film conductance G = 1.000e-02 S/m2, area ratio s = 0.25
SiO2 4 nm, C_ox = 0.8633 uF/cm2
silicon: NA 1e+17, ni 1e+10 cm-3, T 300 K
s|C_F| at D=0: 1.6358 uF/cm2
gate voltage 1.5 V from flat band
-- before leakage --
V_int 2.0050 V, V_F -0.5050 V, D 3.446 uC/cm2
s C_F -1.8659, C_M 0.8190 uF/cm2
static gain: formula 1.7823, solved 1.7823
V_int after 1 ms gate ramp: 2.0051 V
-- gate held: t(s) V_F(V) V_int(V) D(uC/cm2) gain --
    0  -0.50503  2.00503   3.446    1.7823
    1  -0.63053  2.13053   4.426    1.8360
    2  -0.75623  2.25623   5.535    1.7875
    4  -0.94588  2.44588   7.886    1.4104
    8  -0.93630  2.43630  11.773    0.6630
   16  -0.41490  1.91490  15.432    0.6526
   32  -0.03976  1.53976  16.868    0.9666
   64  -0.00027  1.50027  16.999    0.9999
  300  -0.00000  1.50000  17.000    1.0000
peak film voltage -1.0000 V at 5.780 s
|V_F| below 10 mV after 40.87 s
growth time at D=0: 3.445 s
decay time at remanent D: 6.370 s
relaxed: s C_F 0.8179, C_M 0.7746 uF/cm2
relaxed node charge -3.793 uC/cm2 of MOS area
fast gain after relaxation 0.5136
four other starts: largest final |V_F| 1.7e-11 V
energy law: largest relative error 2.4e-08
oxide conductance s*G/9: steady gain 0.9000
-- neglected effects --
peak oxide field 3.68 MV/cm
tunnelling at peak 3.5e-11 A/cm2 of MOS area
film leakage at peak 2.5e-07 A/cm2 of MOS area
film voltage left by tunnelling 3.2e-07 V
0.4 nm deeper charge: V_int 1.937 V, gain 1.702
Boltzmann surface electrons 8.3e+19 cm-3
field-enhanced leakage (V0 0.25 V): 10 mV at 28.43 s
two domains: amplification lost at 64 ns
two domains: V_int at 1 us 1.2065 V
two domains: final |V_F| 4.9e-13 V
```
